SOLUTION KEY: ADIABATIC AND STATIC COUPLING IN MULTIPHONON CAPTURE

Question (20 marks)

A model carbon-on-nitrogen centre (C_N) in GaN captures an electron from the conduction-band edge.
(a) Show by two methods that, to first order in the off-diagonal coupling V(Q), the nonadiabatic and static descriptions have the same on-shell matrix element.
(b) By each method, find the error in the rate when the energy denominator is frozen at a constant dE and the coupling comes from a pure promoting mode.
(c) Evaluate the error for the model centre and check the equivalence on a solvable case.
(d) State what each route assumes.


Conventions

The coordinates Q are mass-weighted, so T = −(ħ²/2) Σ_k ∂_k². The static electronic states |i⟩ (electron in the band) and |f⟩ (electron on the centre) are orthonormal and independent of Q. The Hamiltonian is

H = T + U_i(Q)|i⟩⟨i| + U_f(Q)|f⟩⟨f| + V(Q)(|i⟩⟨f| + |f⟩⟨i|),

with V real. The vibrational states are real, normalised and bound:

h_i χ_i = E_i χ_i,  h_i = T + U_i
h_f χ_f = E_f χ_f,  h_f = T + U_f

Define

D(Q) = U_i − U_f,  g(Q) = V/D,
W = ⟨χ_f|V|χ_i⟩,  G = ⟨χ_f|g|χ_i⟩.

It is assumed that D(Q) > 0 at all Q, and that g is smooth and small compared with 1. "On-shell" means E_i = E_f.

A pure promoting mode q has the same frequency ω and the same equilibrium position in both electronic states, and V = vq. The other, accepting, coordinate is x:

U_i = u_i(x) + ω²q²/2,  U_f = u_f(x) + ω²q²/2.

The vibrational states then factorise: χ_i = η_i(x) ξ_n(q) and χ_f = η_f(x) ξ_n'(q), where ξ_n are oscillator states. Since V is linear in q, W vanishes unless n' = n ± 1.


Route 1: adiabatic states and integration by parts (7 marks)

Step 1. To first order in V the adiabatic electronic states are

|φ_i⟩ = |i⟩ + g|f⟩,  |φ_f⟩ = |f⟩ − g|i⟩.

The electronic part of H has the element V + gU_f − gU_i = V − gD = 0 between them, so the remaining coupling comes from T.

Step 2. Let T act on |φ_i⟩χ_i and project on ⟨φ_f|. To first order,

T(gχ_i) − gTχ_i = Λχ_i,
Λ = −(ħ²/2) Σ_k [(∂_k² g) + 2(∂_k g)∂_k].

Λ is the nonadiabatic operator with the Q-dependent denominator inside g. Its matrix element is M = ⟨χ_f|Λ|χ_i⟩.

Step 3. Integrate the first term by parts twice. The boundary terms vanish for bound states, so T moves onto χ_f:

M = ∫ [(Tχ_f) g χ_i − χ_f g (Tχ_i)] dQ.

Insert Tχ_f = (E_f − U_f)χ_f and Tχ_i = (E_i − U_i)χ_i:

M = (E_f − E_i)G + ∫ χ_f D g χ_i dQ = (E_f − E_i)G + W.

On-shell, M = W. Reversing the sign of one adiabatic state reverses M, so the statement free of phase convention is |M| = |W|.

Step 4. Now freeze the denominator, replacing g by V/dE. For the pure promoting mode Λ becomes

Λ₀ = −(ħ²v/dE) ∂_q.

The oscillator relations are

qξ_n = √(ħ/2ω) [√n ξ_(n−1) + √(n+1) ξ_(n+1)],
∂_qξ_n = √(ω/2ħ) [√n ξ_(n−1) − √(n+1) ξ_(n+1)].

Hence −ħ²⟨ξ_n'|∂_q|ξ_n⟩ = ±ħω⟨ξ_n'|q|ξ_n⟩, with the upper sign for n' = n + 1 and the lower for n' = n − 1. The frozen matrix element is

M₀ = ±(ħω/dE) W.

Step 5. Fermi's golden rule sums |M|² over on-shell channels, weighted by the initial occupations. Every channel acquires the same factor, so

rate(frozen)/rate(static) = (ħω/dE)².

This is a reduction when ħω < dE.

Where the factor is lost. Step 3 with g replaced by V/dE gives, on-shell, M₀ = ⟨χ_f|DV|χ_i⟩/dE. Comparison with step 4 shows that

⟨η_f|D|η_i⟩ = ±ħω⟨η_f|η_i⟩.

Weighted with the vibrational overlap, the electronic gap equals one promoting quantum in modulus, whereas the frozen denominator sets it against dE.


Route 2: one transition amplitude in two bases (7 marks)

Step 1. Start the system in |φ_i⟩χ_i at t = 0 and define

A(t) = exp(iE_f t/ħ) ⟨φ_f χ_f|Ψ(t)⟩.

Let Ω = (E_f − E_i)/ħ and J(t) = ∫₀ᵗ exp(iΩs) ds.

Step 2, adiabatic basis. The change of basis is off-diagonal at first order, and so is V. The diagonal blocks of H therefore remain h_i and h_f to this order. Call the matrix element of the residual off-diagonal coupling M, without evaluating it. The initial overlap is G − G = 0, and first-order time-dependent perturbation theory gives

A(t) = −(i/ħ) M J(t).

Step 3, static basis. The same initial state is |i⟩χ_i + |f⟩gχ_i. Its |f⟩ part contributes G, the coupling V contributes −(i/ħ)WJ, and the |i⟩ part of ⟨φ_f| contributes −G exp(iΩt):

A(t) = G − (i/ħ) W J(t) − G exp(iΩt).

Step 4. Since exp(iΩt) − 1 = iΩJ, equating the two expressions gives

M = W + ħΩG.

On-shell, Ω = 0 and J = t. The two G terms cancel, both amplitudes grow linearly in time, and M = W.

Step 5. To freeze the denominator, the residual coupling is needed as an operator. In the rotated basis the f,i block of H is

V + h_f g − g h_i = V − Dg + [T, g] = [T, g].

Freezing turns this into [T, V]/dE. The potentials commute with V, and V depends on q alone, so [T, V] = [h_q, V], where h_q is the oscillator Hamiltonian common to both states. Heisenberg's equation of motion then gives

[T, V]/dE = −(iħ/dE) dV/dt.

Step 6. Under h_q the element ⟨ξ_n'|q(t)|ξ_n⟩ varies as exp(±iωt) for n' = n ± 1. The time derivative supplies ±iω, so M₀ = ±(ħω/dE)W. By the golden rule the rate is multiplied by (ħω/dE)², as in route 1.


Numerical answer for the model centre (2 marks)

The compiled band gap of wurtzite GaN is E_g = 3.44 eV at 300 K (Wing 2021). The model takes an assumed level at 1.0 eV above the valence-band edge and an assumed promoting quantum ħω = 50 meV. Freezing the denominator at the electronic energy released,

dE = E_g − level = 2.44 eV,
(ħω/dE)² = 4.20 × 10⁻⁴.

The frozen-denominator rate of this model is too small by a factor of 2380.


Check on a solvable case (2 marks)

Set ħ = 1 and measure energies in accepting quanta of the final state. The assumed potentials and promoting frequency are

u_f = x²/2,  u_i = 4 + 2(x − 1)²,  ω = 1/2.

Then D = 4 + 2(x − 1)² − x²/2 has the minimum 10/3, so g has no singularity. Take η_i as the ground state of u_i, with zero-point energy 1, and η_f as the state of u_f with four quanta. Let the promoting mode go from n = 0 to n' = 1. The initial energy 4 + 1 + 1/4 equals the final energy 9/2 + 3/4, so the channel is on-shell.

All matrix elements below are divided by v⟨ξ_1|q|ξ_0⟩.

Static coupling, ⟨η_f|η_i⟩: −0.09292
Adiabatic, derivative along q, ω⟨η_f|1/D|η_i⟩: −0.02093
Adiabatic, derivatives along x, ⟨η_f|[T_x, 1/D]|η_i⟩: −0.07200
Adiabatic, sum: −0.09292
Frozen at dE = 4: −0.01162

Here T_x is the kinetic energy of x. The adiabatic sum reproduces the static value. The frozen element is smaller by ω/dE = 1/8, and the rate by 1/64. Freezing removes the derivatives of 1/D along the accepting coordinate and replaces 1/D by 1/dE in the promoting term.


What each route assumes (2 marks)

Common to both: two Q-independent static states, first order in V, and D(Q) > 0 with smooth, small g. The equality M = W further requires E_i = E_f; off-shell the two elements differ by (E_f − E_i)G.

Route 1: χ_f and χ_i solve the vibrational equations of their own potentials, and the boundary terms of the partial integration vanish. No time evolution is needed until the golden rule is applied.

Route 2: the system starts in an adiabatic product state, and times are short enough for the first-order amplitude to hold. The equality follows without the explicit form of the nonadiabatic operator; that form enters when the denominator is frozen.

For the factor (ħω/dE)²: V is linear in q, the promoting mode has equal frequency and no displacement between the two states, and the golden rule applies with the same initial occupations in both descriptions.